# Scale length of a bulk MOSFET with a thick high-k insulator

## 1. Setting and conventions

Cross-section of a bulk n-channel MOSFET in subthreshold.

- Depth $x$: gate at $x=-t_i$, interface at $x=0$, depletion edge at $x=W_d$.
- Lateral coordinate $y$: source end at $y=0$, drain end at $y=L$.
- Relative permittivities: $\varepsilon_i$ in the insulator, $\varepsilon_s$ in the semiconductor, each uniform and isotropic. Ratio $r=\varepsilon_s/\varepsilon_i$.
- Mobile charge is left out. The depletion charge is fixed, and $W_d$ does not depend on $y$. There is no interface charge beyond what the long-channel solution carries.

Split the potential into the long-channel solution, which depends on $x$ alone, and a remainder $\varphi(x,y)$. The first part takes up the gate voltage and the fixed charge. The remainder then obeys

$$\nabla\cdot(\varepsilon\nabla\varphi)=0,\qquad \varphi(-t_i,y)=\varphi(W_d,y)=0 .$$

Separate $\varphi=v(x)\,e^{\pm ky}$:

$$-(\varepsilon v')'=k^2\varepsilon v,\qquad v(-t_i)=v(W_d)=0. \tag{1}$$

The scale length is $\lambda=\pi/k$ for the lowest $k>0$, so the slowest mode varies as $e^{\pm\pi y/\lambda}$.

Equivalent oxide thickness (EOT) $t_e$ is defined by a reference permittivity $\varepsilon_{\rm ref}$:

$$t_i=t_e\,\frac{\varepsilon_i}{\varepsilon_{\rm ref}},\qquad a\equiv r\,t_i=t_e\,\frac{\varepsilon_s}{\varepsilon_{\rm ref}},\qquad \lambda_0\equiv W_d+a .$$

At fixed EOT, $a$ and $\lambda_0$ do not depend on $\varepsilon_i$.

**Result to derive.** For $t_i\to0$ at fixed $r$,

$$\lambda=W_d+r t_i+\frac{\pi^2}{3}\,r(1-r^2)\,\frac{t_i^3}{\lambda^2}+O(t_i^5). \tag{2}$$

For $t_i\to\infty$ at fixed $r$ and $W_d$, $\lambda-(t_i+W_d/r)\to0$. For $\varepsilon_i\to\infty$ at fixed EOT the limit is a different one, equation (6).

## 2. Route 1: match the layers, expand the phase

**Matching.** Equation (1) and the outer boundary conditions give

$$v=A\sin k(x+t_i)\ \ (x<0),\qquad v=B\sin k(W_d-x)\ \ (x>0).$$

Continuity of $v$ and of $\varepsilon v'$ at $x=0$:

$$A\sin kt_i=B\sin kW_d,\qquad \varepsilon_iA\cos kt_i=-\varepsilon_sB\cos kW_d .$$

A nonzero solution needs

$$r\sin kt_i\cos kW_d+\cos kt_i\sin kW_d=0. \tag{3}$$

Where the cosines differ from zero, this is $\varepsilon_s\tan kt_i+\varepsilon_i\tan kW_d=0$.

**Lowest root.** Define a continuous phase $\chi(\theta)$ by $\tan\chi=r\tan\theta$, $\chi(0)=0$. Its slope is

$$\chi'=\frac{r}{\cos^2\theta+r^2\sin^2\theta}>0 .$$

Equation (3) becomes $kW_d+\chi(kt_i)=n\pi$. The left side rises from zero with $k$, so the lowest mode has $n=1$:

$$kW_d+\chi(kt_i)=\pi
\quad\Longrightarrow\quad
\lambda=W_d+\frac{\lambda}{\pi}\,\chi\!\left(\frac{\pi t_i}{\lambda}\right). \tag{4}$$

At $kt_i=\pi/2$ the phase is $\chi=\pi/2$ for every $r$. Hence $t_i<W_d$ puts the root at $kt_i<\pi/2$, and $t_i>W_d$ puts it at $kt_i>\pi/2$.

**Expansion.** Put $u=kt_i$. For small $u$ and $ru$,

$$\chi=r\left(u+\frac{u^3}{3}\right)-\frac{(ru)^3}{3}+O(u^5)
=ru+\frac{r(1-r^2)}{3}u^3+O(u^5).$$

Insert $u=\pi t_i/\lambda$ in (4):

$$\lambda=W_d+rt_i+\frac{\lambda}{\pi}\cdot\frac{r(1-r^2)}{3}\cdot\frac{\pi^3t_i^3}{\lambda^3}+O(t_i^5),$$

which is (2). Since $\lambda-\lambda_0=O(t_i^3)$, replacing $\lambda^2$ by $\lambda_0^2$ in the correction changes it at order $t_i^6$.

**Fixed EOT.** With $a=rt_i$, $r(1-r^2)t_i^3=a(t_i^2-a^2)$. The correction is

$$\delta\lambda=\frac{\pi^2}{3}\,\frac{a(t_i^2-a^2)}{\lambda_0^2}
=\frac{\pi^2}{3}\,\frac{\varepsilon_s t_e^3}{\varepsilon_{\rm ref}^3\lambda_0^2}\,(\varepsilon_i^2-\varepsilon_s^2). \tag{5}$$

- $\varepsilon_i<\varepsilon_s$: negative.
- $\varepsilon_i=\varepsilon_s$: zero. Then $\chi(\theta)=\theta$ and (4) gives $\lambda=W_d+t_i$ with no expansion.
- $\varepsilon_i\gg\varepsilon_s$: grows as $\varepsilon_i^2$, while $kt_i$ stays small.

The rise of $\lambda$ with $\varepsilon_i$ does not need the expansion. At fixed EOT, $\tan\chi=ka\,(\tan\theta)/\theta$ with $\theta=kt_i$, and

$$\frac{d}{d\theta}\frac{\tan\theta}{\theta}=\frac{2\theta-\sin2\theta}{2\theta^2\cos^2\theta}>0 .$$

At fixed $k$ a thicker film therefore has a larger $\chi$. The root of (4) moves to smaller $k$, so $\lambda$ rises.

**Thick film, fixed $r$.** Equation (3) keeps its roots when the layers are exchanged: $t_i\leftrightarrow W_d$, $r\leftrightarrow1/r$. Applying this to (2):

$$\lambda\simeq t_i+\frac{W_d}{r}+\frac{\pi^2}{3}\,\frac1r\left(1-\frac1{r^2}\right)\frac{W_d^3}{\lambda^2}.$$

The small quantities are now $W_d/\lambda$ and $W_d/(r\lambda)$. Both vanish as $t_i\to\infty$ at fixed $r$, which leaves $t_i+W_d/r$. For $r<1$ the condition $t_i\gg W_d$ is not enough: $t_i\gg W_d/r$ is needed, which is the same as $a\gg W_d$.

**High-k limit, fixed EOT.** Now $t_i\to\infty$ while $a$ stays put. In (3) set $\theta=kt_i$. Then $kW_d=\theta W_d/t_i\to0$ and $\tan kW_d\to\theta W_d/t_i$, so

$$\tan\theta=-\frac{W_d}{a}\,\theta,\qquad \frac{\pi}{2}<\theta<\pi,\qquad \frac{\lambda}{t_i}\to\frac{\pi}{\theta}. \tag{6}$$

The quadratic growth of (5) passes into a linear one, with $\lambda$ between $t_i$ and $2t_i$.

## 3. Route 2: minimise a quotient

This route does not use (3).

**Principle.** Define

$$E[w]=\int_{-t_i}^{W_d}\varepsilon w'^2dx,\qquad M[w]=\int_{-t_i}^{W_d}\varepsilon w^2dx .$$

By the Rayleigh–Ritz principle for (1), the lowest $k^2$ is the minimum of $E/M$ over continuous $w$ that vanish at both outer edges. Continuity of $\varepsilon w'$ need not be imposed.

**Trial function.** Let $q=\pi/\lambda_0$. Take a sine in the semiconductor and a straight line in the insulator:

$$w=\sin q(W_d-x)\ \ (x>0),\qquad w=\sin(qa)\left(1+\frac{x}{t_i}\right)\ \ (x<0).$$

Because $qW_d=\pi-qa$, the two pieces meet at $x=0$.

**Integrals.** Use $\sin2qW_d=-\sin2qa$ and $\varepsilon_i/\varepsilon_s=t_i/a$:

$$\frac{E}{\varepsilon_s}=\frac{\sin^2qa}{a}+\frac{q^2W_d}{2}-\frac{q\sin2qa}{4},$$

$$\frac{M}{\varepsilon_s}=\frac{t_i^2\sin^2qa}{3a}+\frac{W_d}{2}+\frac{\sin2qa}{4q}.$$

**Expansion.** In $E$ the first term is $q^2a-q^4a^3/3$ and the last is $-q^2a/2+q^4a^3/3$. The cubic parts cancel:

$$\frac{E}{\varepsilon_s}=\frac{q^2\lambda_0}{2}+O(t_i^5),\qquad
\frac{M}{\varepsilon_s}=\frac{\lambda_0}{2}+\frac{q^2a(t_i^2-a^2)}{3}+O(t_i^5).$$

Therefore

$$\pi\sqrt{\frac ME}=\lambda_0\left[1+\frac{2q^2a(t_i^2-a^2)}{3\lambda_0}\right]^{1/2}+O(t_i^5)
=\lambda_0+\frac{\pi^2}{3}\frac{a(t_i^2-a^2)}{\lambda_0^2}+O(t_i^5).$$

This is (5), hence (2), once the trial function is shown to be good to this order.

**Error of the trial function.** Write $w=cv+e$, with $v$ the lowest mode and $e$ orthogonal to it under the weight $\varepsilon$. The cross terms vanish in both $E$ and $M$, so

$$0\le\frac{E[w]}{M[w]}-k^2=\frac{E[e]-k^2M[e]}{M[w]}\le\frac{E[e]}{M[w]} .$$

Integration by parts against $e$ gives

$$E[e]-q^2M[e]=\varepsilon_s\left(\frac{\sin qa}{a}-q\cos qa\right)e(0)-q^2\varepsilon_i\int_{-t_i}^0we\,dx .$$

- The bracket is $q^3a^2/3$ to leading order, thus $O(t_i^2)$.
- In the insulator $w=O(t_i)$, and the layer has length $t_i$.
- The Cauchy–Schwarz inequality gives $|e(x)|^2\le t_iE[e]/\varepsilon_i$ there.

The right side is then at most $Ct_i^{5/2}\sqrt{E[e]}$, with $C$ independent of $t_i$. The left side is at least $(1-q^2/k_2^2)E[e]$, where $k_2$ belongs to the second mode. The same inequality forces the interface value of any function of bounded energy to zero as $t_i\to0$, so $k_2\to2\pi/W_d$, while $q\to\pi/W_d$. The factor tends to $3/4$. Hence $E[e]=O(t_i^5)$, and the quotient is off by $O(t_i^5)$. The cubic term stands.

**Thick film, fixed $r$.** $E$ and $M$ keep their form when the layers change roles. With the straight line in the semiconductor and the sine in the insulator, the same steps give $\lambda\to t_i+W_d/r$.

**High-k limit, fixed EOT.** Let $E_s$ and $M_s$ be the semiconductor parts of $E$ and $M$.

- A sine confined to the insulator is an allowed trial function, so $k\le\pi/t_i$.
- A function that vanishes at $x=W_d$ obeys $M_s\le(2W_d/\pi)^2E_s$. Hence $k^2M_s/E_s\to0$ as $t_i\to\infty$, and $M_s$ drops out.
- For a given $w(0)$ the least $E_s$ is $\varepsilon_sw(0)^2/W_d$, reached by a straight line.

With $\xi=(x+t_i)/t_i$,

$$k^2t_i^2\to\min_w\frac{\int_0^1w_\xi^2\,d\xi+(a/W_d)\,w(1)^2}{\int_0^1w^2\,d\xi},\qquad w(0)=0,$$

where the arguments of $w$ are now values of $\xi$. Stationarity gives $w=\sin\theta\xi$ with $\theta\cos\theta+(a/W_d)\sin\theta=0$, which is (6).

## 4. Barrier lowering

Keep the lowest mode, normalised to $v(0)=1$. Its interface values at source and drain ends are $b$ and $c$:

$$\varphi(0,y)=\frac{b\sinh k(L-y)+c\sinh ky}{\sinh kL}.$$

The electron energy is $-q_e\varphi$ plus a constant, with $q_e>0$ the elementary charge. The barrier top is the minimum of $\varphi$ along $y$. For $b=c>0$ it lies at $y=L/2$.

Let the drain raise $c$ by a small $\Delta c$. At a minimum the shift of its position does not enter to first order, so the barrier falls by $q_e\,g\,\Delta c$ with

$$g=\frac{\sinh(kL/2)}{\sinh kL}=\frac{1}{2\cosh(\pi L/2\lambda)}. \tag{7}$$

A larger $\lambda$ gives a larger $g$. At fixed EOT, $L$, $W_d$ and $\Delta c$, a higher $\varepsilon_i$ therefore lowers the barrier further. For a small correction,

$$\frac{\delta g}{g}=\frac{\pi L}{2\lambda_0^2}\tanh\!\left(\frac{\pi L}{2\lambda_0}\right)\delta\lambda. \tag{8}$$

## 5. Numbers at an EOT of 1 nm

Assumed model parameters: $\varepsilon_{\rm ref}=$ 3.9, $\varepsilon_s=$ 11.7, $W_d=$ 15 nm, $L=$ 30 nm, and a model high-k insulator with $\varepsilon_i=$ 20. For SrTiO$_3$ the static dielectric constant is 310 (compiled value at room temperature, Hong 2013). These give $a=$ 3.00 nm and $\lambda_0=$ 18.0 nm.

| $\varepsilon_i$ | $t_i$ (nm) | $\lambda$ from (3) (nm) | $\lambda_0+\delta\lambda$ from (5) (nm) | $g$ |
|---|---|---|---|---|
| 3.9 | 1 | 17.8 | 17.8 | 0.0703 |
| 11.7 | 3.00 | 18.0 | 18.0 | 0.0726 |
| 20 | 5.13 | 18.6 | 18.5 | 0.0786 |
| 310 | 79.5 | 148 | 210 | 0.476 |

**Small corrections.** $\delta\lambda$ is −0.244 nm in the first row and 0.527 nm in the third. For the third row, (8) gives $\delta g/g=$ 0.0758.

**SrTiO$_3$ film.** Here $t_i>W_d$ and $\pi t_i/\lambda=$ 1.68, so the small-parameter premise of (2) fails. Solving (2) with $\lambda$ kept in the correction gives 46.6 nm; with $\lambda_0$ there, it gives 210 nm. The root of (3) lies between them.

The fixed-$r$ expression $t_i+W_d/r$ would give 477 nm. It does not apply, since $W_d/a=$ 5.00 is not small. Equation (6) does: $\theta=$ 1.69 and $\lambda=$ 148 nm.

In this model the SrTiO$_3$ film has $g$ larger than the reference film of equal EOT by a factor of 6.77, at equal $\Delta c$.

## 6. What each route assumes

**Both routes**

- Flat layers with uniform, isotropic, linear permittivity.
- Fixed depletion charge and a depletion edge at constant depth; no mobile charge.
- Equation (2): $t_i\to0$ at fixed $r$. The limit $t_i+W_d/r$: $t_i\to\infty$ at fixed $r$. Equation (6): $\varepsilon_i\to\infty$ at fixed EOT.

**Route 1**

- Solutions known in closed form in each layer.
- Both interface conditions imposed: continuous $v$ and continuous $\varepsilon v'$.
- The branch of the phase followed from $k=0$, which selects the lowest mode.
- It yields (3) for any thickness; only the expansion needs small $kt_i$ and $ka$.

**Route 2**

- Positive $\varepsilon$ and fixed zeros at the outer edges, so that the minimum principle holds.
- Continuity of $w$ alone; the flux condition follows from the minimum.
- A trial function with a bounded error, and a second mode separated from the first.
- Before expansion, $\pi\sqrt{M/E}$ is a lower bound on $\lambda$, because $E/M\ge k^2$.

**Barrier lowering** adds three premises: the lowest mode alone, equal end values before the drain step, and a small $\Delta c$ that is the same for the stacks compared.